# Which VWN? Two electron-gas fits and the B3LYP energy of neon: a numerical check

```python
"""
Result under test: "VWN" is not one functional. For the unpolarized electron gas
there are an RPA fit and a Monte Carlo (MC) fit of one algebraic form, and the
choice shifts the B3LYP energy of neon by -0.19 * integral n*(eps_MC-eps_RPA).
Symbols: n density, rs = (3/(4 pi n))^(1/3), eps correlation energy per electron,
kF Fermi momentum, gap = eps_MC - eps_RPA. Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import zeta
from pyscf import gto, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
A_FIT = 0.0310907
MC_SET = (-0.10498, 3.72744, 12.9352)       # x0, b, c
RPA_SET = (-0.409286, 13.0720, 42.7198)


def vwn(rs, params):
    x0, b, c = params
    x = np.sqrt(rs)
    big_x = x * x + b * x + c
    big_x0 = x0 * x0 + b * x0 + c
    root = np.sqrt(4 * c - b * b)
    angle = np.arctan(root / (2 * x + b))
    bracket = (np.log((x - x0)**2 / big_x)
               + 2 * (b + 2 * x0) / root * angle)
    return A_FIT * (np.log(x * x / big_x) + 2 * b / root * angle
                    - b * x0 / big_x0 * bracket)


def gap(rs):
    return vwn(rs, MC_SET) - vwn(rs, RPA_SET)


def library_eps(name, rs, polarization=0.0):
    n = 3 / (4 * np.pi * np.atleast_1d(rs)**3)
    if polarization == 0.0:
        return dft.libxc.eval_xc("," + name, n, spin=0)[0]
    spins = np.array([n * (1 + polarization) / 2, n * (1 - polarization) / 2])
    return dft.libxc.eval_xc("," + name, spins, spin=1)[0]


def lindhard(q, u):
    """Response at imaginary frequency u*q*kF^2, divided by kF/pi^2."""
    z = q / 2
    log_term = np.log1p(4 * z / ((1 - z)**2 + u * u))
    return 0.5 * (1 + (1 - z * z + u * u) / (4 * z) * log_term
                  - u * (np.arctan((1 + z) / u) + np.arctan((1 - z) / u)))


def rpa_energy(rs, points):
    t, w = np.polynomial.legendre.leggauss(points)
    t, w = (t + 1) / 2, w / 2
    axis, weight = t / (1 - t), w / (1 - t)**2
    q, u = axis[:, None], axis[None, :]
    kf = (9 * np.pi / 4)**(1 / 3) / rs
    y = 4 * lindhard(q, u) / (np.pi * kf * q * q)
    integrand = q**3 * (np.log1p(y) - y)
    return 3 * kf**2 / (4 * np.pi) * (weight @ integrand @ weight)


def second_order_exchange(batches=4, size=1000000):
    """Random sampling of the exchange integral, symmetrized in q and s."""
    rng = np.random.default_rng(12345)

    def directions():
        v = rng.standard_normal((3, size))
        return v / np.sqrt((v * v).sum(axis=0))

    total = total_sq = 0.0
    for _ in range(batches):
        k = directions() * rng.random(size)**(1 / 3)
        p = directions() * rng.random(size)**(1 / 3)
        t = rng.random(size)
        length = t / (1 - t)
        q = directions() * length
        s = q + k + p
        allowed = ((((k + q)**2).sum(axis=0) > 1)
                   & (((p + q)**2).sum(axis=0) > 1))
        excitation = (q * s).sum(axis=0)[allowed]
        s_sq = (s * s).sum(axis=0)[allowed]
        value = (2 / ((length[allowed]**2 + s_sq) * excitation)
                 / (1 - t[allowed])**2)
        total += value.sum()
        total_sq += (value**2).sum()
    count = batches * size
    mean = total / count
    error = np.sqrt((total_sq / count - mean**2) / count)
    factor = 3 / (32 * np.pi**5) * (4 * np.pi / 3)**2 * 4 * np.pi
    return factor * mean, factor * error


# The two fits, the library, and the different VWN labels
rs_table = np.array([0.1, 0.5, 1.0, 2.0, 5.0, 10.0])
eps_mc, eps_rpa = vwn(rs_table, MC_SET), vwn(rs_table, RPA_SET)
assert np.allclose(eps_mc, library_eps("LDA_C_VWN", rs_table), atol=1e-6)
assert np.allclose(eps_rpa, library_eps("LDA_C_VWN_RPA", rs_table), atol=1e-6)
print("Fit parameters: A = %.7f hartree" % A_FIT)
print("MC fit  x0, b, c = %.5f, %.5f, %.4f" % MC_SET)
print("RPA fit x0, b, c = %.6f, %.4f, %.4f" % RPA_SET)
print("Library labels at rs = 2 bohr: eps in hartree, polarization 0 and 0.5")
for label in ("VWN", "VWN_1", "VWN_2", "VWN_3", "VWN_4", "VWN_RPA"):
    plain = library_eps("LDA_C_" + label, 2.0)[0]
    partial = library_eps("LDA_C_" + label, 2.0, 0.5)[0]
    assert min(abs(plain - vwn(2.0, MC_SET)),
               abs(plain - vwn(2.0, RPA_SET))) < 1e-6
    print("  %-8s %.6f  %.6f" % (label, plain, partial))

# Response function from its defining integral over occupied states
for q_test, u_test in ((0.5, 0.3), (1.7, 0.8), (3.0, 0.4)):
    omega = q_test * u_test

    def occupied(x):
        energy = q_test * x + q_test**2 / 2
        return (1 - x * x) * energy / (energy**2 + omega**2)

    direct = quad(occupied, -1, 1)[0] / (2 * np.pi**2)
    assert abs(direct - lindhard(q_test, u_test) / np.pi**2) < 1e-8

# Ring-diagram energy against the RPA fit; other MC fits against VWN
rpa_direct = np.array([rpa_energy(r, 200) for r in rs_table])
rpa_coarse = np.array([rpa_energy(r, 120) for r in rs_table])
assert np.max(abs(rpa_direct - rpa_coarse)) < 2e-5
assert np.max(abs(rpa_direct - eps_rpa)) < 1e-3     # accuracy of the fit
mc_family = np.array([eps_mc, library_eps("LDA_C_PZ", rs_table),
                      library_eps("LDA_C_PW", rs_table)])
spread = np.ptp(mc_family, axis=0)
# Simulation data begin at rs = 1; below it the fits interpolate more freely
spread_limit = np.where(rs_table >= 1, 1.0e-3, 1.5e-3)
assert np.all(spread < spread_limit)
assert np.all(gap(rs_table) > 10 * spread)
assert np.all(np.diff(gap(rs_table)) < 0)
print("Gas table: rs in bohr, energies in millihartree per electron")
print("   rs   RPA integral  RPA fit   MC fit     gap   MC-fit spread")
for row in zip(rs_table, 1e3 * rpa_direct, 1e3 * eps_rpa, 1e3 * eps_mc,
               1e3 * gap(rs_table), 1e3 * spread):
    print(" %5.1f  %10.3f  %9.3f %9.3f %8.3f  %8.3f" % row)
print("MC fits VWN, PZ, PW92 at rs = 0.5 bohr: %.3f, %.3f, %.3f millihartree"
      % tuple(1e3 * mc_family[:, 1]))

# High-density limit of the gap: the exchange term omitted by RPA
e2x, e2x_error = second_order_exchange()
e2x_closed = np.log(2) / 6 - 3 * zeta(3) / (4 * np.pi**2)
limit_gap = gap(1e-10)
assert e2x_error < 0.02 * e2x
assert abs(e2x - e2x_closed) < 5 * e2x_error
assert abs(limit_gap - e2x_closed) < 2e-4
print("Second-order exchange, sampled (heavy-tailed, error only nominal): %.3f +- %.3f millihartree"
      % (1e3 * e2x, 1e3 * e2x_error))
print("Second-order exchange, closed form: %.3f millihartree"
      % (1e3 * e2x_closed))
print("Gap of the fits for rs -> 0: %.3f millihartree" % (1e3 * limit_gap))

# Neon with both versions of B3LYP
VWN_SHARE = 0.19
COMMON = "0.2*HF + 0.08*LDA_X + 0.72*GGA_X_B88, 0.81*GGA_C_LYP + 0.19*"


def run_neon(functional, basis):
    mol = gto.M(atom="Ne 0 0 0", basis=basis, verbose=0)
    mf = dft.RKS(mol)
    mf.xc = functional
    mf.grids.level = 4
    mf.grids.build()
    mf.conv_tol = 1e-11
    energy = mf.kernel()
    assert mf.converged
    ao = dft.numint.eval_ao(mol, mf.grids.coords)
    density = dft.numint.eval_rho(mol, ao, mf.make_rdm1())
    keep = density > 1e-12
    rs = (3 / (4 * np.pi * density[keep]))**(1 / 3)
    electrons = mf.grids.weights[keep] * density[keep]
    return energy, rs, electrons


for basis in ("cc-pvtz", "cc-pvqz"):
    energy_mc, rs_mc, el_mc = run_neon(COMMON + "LDA_C_VWN", basis)
    energy_rpa, rs_rpa, el_rpa = run_neon(COMMON + "LDA_C_VWN_RPA", basis)
    difference = energy_rpa - energy_mc
    upper = -VWN_SHARE * np.sum(el_mc * gap(rs_mc))
    lower = -VWN_SHARE * np.sum(el_rpa * gap(rs_rpa))
    assert lower - 1e-7 <= difference <= upper + 1e-7
    assert upper - lower < 1e-3 * abs(difference)
    print("Neon, %s: E(MC version)  = %.6f hartree" % (basis, energy_mc))
    print("Neon, %s: E(RPA version) = %.6f hartree" % (basis, energy_rpa))
    print("  difference RPA - MC = %.6f hartree = %.4f eV"
          % (difference, difference * HARTREE_EV))
    print("  lower and upper bound = %.8f, %.8f hartree" % (lower, upper))
    print("  difference, more digits = %.8f hartree" % difference)

number = el_mc.sum()
assert abs(number - 10) < 1e-4
order = np.argsort(rs_mc)
cumulative = np.cumsum(el_mc[order]) / number
percentiles = np.interp([0.1, 0.5, 0.9], cumulative, rs_mc[order])
mean_gap = np.sum(el_mc * gap(rs_mc)) / number
estimate = -VWN_SHARE * 10 * gap(percentiles[1])
assert abs(estimate / difference - 1) < 0.1
print("Neon electrons on the grid: %.6f" % number)
print("Rough rs below which 10, 50, 90 %% of the electrons lie (stepwise sum over grid shells): %.3f, %.3f, %.3f bohr"
      % tuple(percentiles))
print("Gap at these rs: %.3f, %.3f, %.3f millihartree"
      % tuple(1e3 * gap(percentiles)))
print("Density-weighted mean gap: %.3f millihartree" % (1e3 * mean_gap))
print("Estimate from the rough median rs: %.5f hartree" % estimate)

energy_name = run_neon("B3LYP", "cc-pvqz")[0]
distances = {"MC": abs(energy_name - energy_mc),
             "RPA": abs(energy_name - energy_rpa)}
chosen = min(distances, key=distances.get)
assert distances[chosen] < 1e-5
print("Bare name B3LYP in this software: %.6f hartree, the %s version"
      % (energy_name, chosen))
print("PASS")
```

Running it gives:

```
Fit parameters: A = 0.0310907 hartree
MC fit  x0, b, c = -0.10498, 3.72744, 12.9352
RPA fit x0, b, c = -0.409286, 13.0720, 42.7198
Library labels at rs = 2 bohr: eps in hartree, polarization 0 and 0.5
  VWN      -0.044783  -0.040886
  VWN_1    -0.044783  -0.040197
  VWN_2    -0.044783  -0.040822
  VWN_3    -0.044783  -0.040852
  VWN_4    -0.044783  -0.041018
  VWN_RPA  -0.062464  -0.058087
Gas table: rs in bohr, energies in millihartree per electron
   rs   RPA integral  RPA fit   MC fit     gap   MC-fit spread
   0.1    -144.042   -143.927  -121.349   22.578     0.470
   0.5     -97.342    -97.638   -77.063   20.575     1.013
   1.0     -78.800    -79.312   -60.019   19.293     0.387
   2.0     -61.801    -62.464   -44.783   17.681     0.332
   5.0     -42.470    -43.097   -28.134   14.963     0.205
  10.0     -30.658    -31.033   -18.545   12.488     0.028
MC fits VWN, PZ, PW92 at rs = 0.5 bohr: -77.063, -76.050, -76.619 millihartree
Second-order exchange, sampled (heavy-tailed, error only nominal): 24.237 +- 0.043 millihartree
Second-order exchange, closed form: 24.179 millihartree
Gap of the fits for rs -> 0: 24.156 millihartree
Neon, cc-pvtz: E(MC version)  = -128.923554 hartree
Neon, cc-pvtz: E(RPA version) = -128.961856 hartree
  difference RPA - MC = -0.038302 hartree = -1.0423 eV
  lower and upper bound = -0.03830241, -0.03830217 hartree
  difference, more digits = -0.03830229 hartree
Neon, cc-pvqz: E(MC version)  = -128.937379 hartree
Neon, cc-pvqz: E(RPA version) = -128.975665 hartree
  difference RPA - MC = -0.038286 hartree = -1.0418 eV
  lower and upper bound = -0.03828586, -0.03828556 hartree
  difference, more digits = -0.03828571 hartree
Neon electrons on the grid: 10.000000
Rough rs below which 10, 50, 90 % of the electrons lie (stepwise sum over grid shells): 0.173, 0.571, 1.538 bohr
Gap at these rs: 22.030, 20.352, 18.335 millihartree
Density-weighted mean gap: 20.150 millihartree
Estimate from the rough median rs: -0.03867 hartree
Bare name B3LYP in this software: -128.975665 hartree, the RPA version
PASS
```
